**Relaxation and vortex detection in a PbTiO3/SrTiO3 stack**

The program relaxes the polarisation $\mathbf P=(P_x,P_z)$ of a two-dimensional Landau–Ginzburg–Poisson model by a semi-implicit Fourier iteration with shift $S$. It asserts that the energy does not rise at any step, beyond a small round-off allowance, and that $S$ exceeds half the largest Landau curvature of the initial and final fine-grid states. The clamped coefficients, the force, the slab field energy and the final electric field are each compared with an independent calculation. The plaquette winding $w$ is tested on random linear fields and against contour integrals around the relaxed cores. A vortex is a plaquette with $w=+1$ whose curl exceeds both shear and divergence; a pure source also has $w=+1$ but is rejected. For 6 nm layers the lowest energy in the coarse-grid scan is at a period of 8.4 nm, but the energy at 9.6 nm differs by less than the grid error, so the scan does not decide between them. The 8.4 nm state has two vortices of opposite rotation in PbTiO3 and two antivortices in SrTiO3. Strain compatibility, which the model neglects, would change the energy by about 22% of the gain for the fixed polarisation pattern.

## Numerical check

```python
# RESULT UNDER TEST: a semi-implicit Fourier iteration relaxes a 2D
# Landau-Ginzburg-Poisson model of a PbTiO3/SrTiO3 stack with falling energy,
# and polar vortices are plaquettes of winding +1 whose curl exceeds both
# shear and divergence (winding +1 alone also admits sources and sinks).
# P[0], P[1] = Px, Pz in C/m2 on cells (z index, x index); x in plane, z growth.
# Energy densities are averages over the whole stack, J/m3; forces are in V/m.
# h = grid step, g = gradient coefficient, beta = 1/(eps0*eps_background).
# Material coefficients are rough typical values in SI units.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve, eigsh
from scipy.fft import rfft2, irfft2, fft2
from scipy.optimize import minimize
from scipy.constants import epsilon_0, k as k_boltzmann, e as e_charge
from types import SimpleNamespace

rng = np.random.default_rng(7)
nm = 1e-9
temperature, curie_temperature, curie_slope = 300.0, 752.0, 3.8e5
a1 = curie_slope * (temperature - curie_temperature)
a11, a12, a111, a112, a123 = -7.3e7, 7.5e8, 2.6e8, 6.1e8, -3.7e9
Q11, Q12, Q44 = 0.089, -0.026, 0.0675
s11, s12, s44 = 8.0e-12, -2.5e-12, 9.0e-12
misfit = -0.010
sto_a, sto_b = 2.0e8, 1.5e9
g, eps_background = 1.0e-10, 10.0
d_pto, d_sto = 6.0 * nm, 6.0 * nm
stack_height = d_pto + d_sto
shift = 3.0e9
lattice_cell, rough_gap = 0.4 * nm, 3.0
beta_full = 1 / (epsilon_0 * eps_background)

# Landau coefficients of PbTiO3 with clamped in-plane strain
s_sum, s_dif = s11 + s12, s11**2 - s12**2
ax = a1 - misfit * (Q11 + Q12) / s_sum
az = a1 - 2 * misfit * Q12 / s_sum
bx = a11 + ((Q11**2 + Q12**2) * s11 - 2 * Q11 * Q12 * s12) / (2 * s_dif)
bz = a11 + Q12**2 / s_sum
bxz = a12 + Q12 * (Q11 + Q12) / s_sum
bxy = (a12 + (2 * s11 * Q11 * Q12 - s12 * (Q11**2 + Q12**2)) / s_dif
       + Q44**2 / (2 * s44))

# Test: eliminate the free strain numerically with the stiffness matrix
compliance = np.full((3, 3), s12) + (s11 - s12) * np.eye(3)
stiff3 = np.linalg.inv(compliance)
for _ in range(20):
    u, w, v = rng.uniform(0, 0.6, 3)          # Px^2, Py^2, Pz^2
    delta = np.array([misfit - Q11*u - Q12*(w + v),
                      misfit - Q11*w - Q12*(u + v), 0.0])
    delta[2] = -(stiff3[2, 0]*delta[0] + stiff3[2, 1]*delta[1]) / stiff3[2, 2]
    direct = (a1*(u + v + w) + a11*(u*u + v*v + w*w) + a12*(u*v + v*w + u*w)
              + 0.5 * delta @ stiff3 @ delta + 0.5 * Q44**2 * u * w / s44
              - misfit**2 / s_sum)
    clamped = (ax*(u + w) + az*v + bx*(u*u + w*w) + bz*v*v
               + bxz*v*(u + w) + bxy*u*w)
    assert abs(direct - clamped) < 1e-9 * 1e9


def build(h, period, beta=beta_full):
    nz, nx = round(stack_height / h), round(period / h)
    assert nx % 2 == 0 and nz % 2 == 0
    half_x = np.pi * np.fft.rfftfreq(nx)[None, :]
    half_z = np.pi * np.fft.fftfreq(nz)[:, None]
    raw = np.array([np.sin(half_x) * np.cos(half_z),
                    np.sin(half_z) * np.cos(half_x)])
    length2 = (raw**2).sum(0)
    good = length2 > 1e-20
    n = np.where(good, raw / np.sqrt(np.where(good, length2, 1.0)), 0.0)
    K = 4 / h**2 * (np.sin(half_x)**2 + np.sin(half_z)**2)
    pto = ((np.arange(nz) + 0.5) * h < d_pto)[:, None]
    pick = lambda p, s: np.where(pto, p, s)
    coef = (pick(ax, sto_a), pick(az, sto_a), pick(bx, sto_b),
            pick(bz, sto_b), pick(bxz, sto_b), pick(a111, 0.0),
            pick(a112, 0.0))
    return SimpleNamespace(h=h, nz=nz, nx=nx, n=n, K=K, pto=pto, coef=coef,
                           beta=beta, period=period)


def landau(P, st):
    cx, cz, dx, dz, dxz, c6, m6 = st.coef
    u, v = P[0]**2, P[1]**2
    f = (cx*u + cz*v + dx*u*u + dz*v*v + dxz*u*v + c6*(u**3 + v**3)
         + m6*u*v*(u + v))
    fx = 2*P[0]*(cx + 2*dx*u + dxz*v + 3*c6*u*u + m6*v*(2*u + v))
    fz = 2*P[1]*(cz + 2*dz*v + dxz*u + 3*c6*v*v + m6*u*(u + 2*v))
    return f, np.array([fx, fz])


def electric_field(P, st):
    Pk = rfft2(P)
    return -irfft2(st.beta * st.n * (st.n * Pk).sum(0), s=(st.nz, st.nx))


def energy_force(P, st):
    f, force = landau(P, st)
    Pk = rfft2(P)
    linear = irfft2(g * st.K * Pk + st.beta * st.n * (st.n * Pk).sum(0),
                    s=(st.nz, st.nx))
    return f.mean() + 0.5 * (P * linear).sum(0).mean(), force + linear


def relax(P, st, max_steps=4000, tolerance=1e5):
    alpha = shift + g * st.K
    ratio = st.beta / (alpha + st.beta)
    last = np.inf
    for step in range(max_steps + 1):
        energy, force = energy_force(P, st)
        assert energy <= last + 1e-3          # round-off allowance, J/m3
        last, residual = energy, np.abs(force).max()
        if residual < tolerance or step == max_steps:
            break
        Fk = rfft2(force)
        move = (Fk - ratio * st.n * (st.n * Fk).sum(0)) / alpha
        P = P - irfft2(move, s=(st.nz, st.nx))
    return P, energy, step, residual


def seed(st):
    x = (np.arange(st.nx) + 0.5) * st.h
    P = 0.02 * rng.standard_normal((2, st.nz, st.nx))
    P[1] += st.pto * 0.6 * np.sin(2 * np.pi * x / st.period)[None, :]
    P[0] += st.pto * 0.1
    return P


def corner_winding(angles):
    total = 0.0
    for i in range(4):
        step = angles[(i + 1) % 4] - angles[i]
        total = total + (step + np.pi) % (2 * np.pi) - np.pi
    return np.rint(total / (2 * np.pi)).astype(int)


def is_rotating(px_x, px_z, pz_x, pz_z):
    curl, div = pz_x - px_z, px_x + pz_z
    shear2 = (px_x - pz_z)**2 + (px_z + pz_x)**2
    return (curl**2 > shear2) & (curl**2 > div**2)


def find_defects(P, h):
    A, B = P, np.roll(P, -1, 2)
    C, D = np.roll(B, -1, 1), np.roll(P, -1, 1)
    w = corner_winding([np.arctan2(q[1], q[0]) for q in (A, B, C, D)])
    dx, dz = (B + C - A - D) / (2 * h), (C + D - A - B) / (2 * h)
    vortex = (w == 1) & is_rotating(dx[0], dz[0], dx[1], dz[1])
    return w, vortex, dx[1] - dz[0]


# Test: force against a central difference of the energy
st = build(0.3 * nm, 4.8 * nm)
P = 0.3 * rng.standard_normal((2, st.nz, st.nx))
direction = rng.standard_normal(P.shape)
step = 1e-4
numeric = (energy_force(P + step*direction, st)[0]
           - energy_force(P - step*direction, st)[0]) / (2 * step)
analytic = (energy_force(P, st)[1] * direction).sum(0).mean()
assert abs(numeric - analytic) < 1e-5 * abs(analytic)

# Test: field energy of a cosine-polarised slab against its closed form
q = 2 * np.pi / (7.2 * nm)
closed = beta_full / (4*q) * (1/np.tanh(q*stack_height/2)
         - np.cosh(q*(stack_height/2 - d_pto)) / np.sinh(q*stack_height/2))
slab_errors = []
for h in (0.3 * nm, 0.15 * nm):
    st = build(h, 7.2 * nm)
    x = (np.arange(st.nx) + 0.5) * h
    P = np.zeros((2, st.nz, st.nx))
    P[1] = st.pto * np.cos(q * x)[None, :]
    found = -0.5 * (P * electric_field(P, st)).sum(0).mean() * stack_height
    slab_errors.append(abs(found / closed - 1))
assert slab_errors[1] < 0.01 and slab_errors[1] < 0.3 * slab_errors[0]

# Test: winding of random linear fields, and the rotation criterion
corners = np.array([[0, 0], [1, 0], [1, 1], [0, 1]], float)
hits = 0
for _ in range(1000):
    J = rng.standard_normal((2, 2))
    zero = rng.uniform(-0.5, 1.5, 2)
    values = (corners - zero) @ J.T
    inside = bool(np.all((zero > 0) & (zero < 1)))
    hits += inside
    expected = int(np.sign(np.linalg.det(J))) if inside else 0
    assert corner_winding(list(np.arctan2(values[:, 1], values[:, 0]))) == expected
    spiral = np.abs(np.linalg.eigvals(J).imag).max() > 0
    shear2 = (J[0, 0] - J[1, 1])**2 + (J[0, 1] + J[1, 0])**2
    assert spiral == ((J[1, 0] - J[0, 1])**2 > shear2)
assert hits > 100
source = corners - 0.5
source_winding = corner_winding(list(np.arctan2(source[:, 1], source[:, 0])))
assert source_winding == 1 and not is_rotating(1.0, 0.0, 0.0, 1.0)

MJ = 1e6
print("PbTiO3 and SrTiO3 thickness: %.1f, %.1f nm" % (d_pto/nm, d_sto/nm))
print("Temperature: %.0f K; misfit strain: %.1f percent"
      % (temperature, 100 * misfit))
print("Clamped a_x, a_z: %.3f, %.3f 1e8 J m/C2" % (ax/1e8, az/1e8))
print("Clamped b_xx, b_zz, b_xz: %.3f, %.3f, %.3f 1e8 J m5/C4"
      % (bx/1e8, bz/1e8, bxz/1e8))
print("Sixth-order a111, a112: %.1f, %.1f 1e8 J m9/C6" % (a111/1e8, a112/1e8))
print("SrTiO3 a, b: %.1f 1e8 J m/C2, %.1f 1e8 J m5/C4" % (sto_a/1e8, sto_b/1e8))
print("SrTiO3 relative permittivity: %.0f"
      % (eps_background + 1 / (2 * sto_a * epsilon_0)))
print("Gradient coefficient: %.1e J m3/C2; background permittivity: %.0f"
      % (g, eps_background))
print("Iteration shift S: %.1f 1e9 J m/C2" % (shift/1e9))
print("Slab field-energy error, h=0.30 and 0.15 nm: %.2e, %.2e"
      % tuple(slab_errors))
print("Winding of a pure source: %d" % source_winding)

# Scan of the lateral period on the coarse grid
scan = []
for period in (4.8, 6.0, 7.2, 8.4, 9.6, 12.0):
    st = build(0.3 * nm, period * nm)
    P, energy, steps, residual = relax(seed(st), st)
    count = int(find_defects(P, st.h)[1].sum())
    scan.append((energy, period, P, st))
    print("Period %.1f nm: energy %.3f MJ/m3, vortices %d, steps %d"
          % (period, energy/MJ, count, steps))
coarse_energy, best_period, coarse_P, coarse = min(scan, key=lambda r: r[0])

# Independent minimiser from a disturbed copy of the best coarse state
size = coarse.nz * coarse.nx


def scaled(flat):
    energy, force = energy_force(flat.reshape(coarse_P.shape), coarse)
    return energy * size / 1e8, force.ravel() / 1e8


kicked = coarse_P + 0.02 * rng.standard_normal(coarse_P.shape)
other = minimize(scaled, kicked.ravel(), jac=True, method="L-BFGS-B",
                 options=dict(maxiter=2500, maxfun=4000, ftol=1e-14, gtol=1e-5))
other_energy = other.fun * 1e8 / size
assert abs(other_energy - coarse_energy) < 0.01 * abs(coarse_energy)

# Competing states held uniform along x, each with one component kept at zero
# (a tilted uniform state with both components can lie lower)
uniform = build(0.3 * nm, 0.6 * nm)
rivals = []
for component in (0, 1):
    start = np.zeros((2, uniform.nz, uniform.nx))
    start[component] = 0.3 * uniform.pto
    rivals.append(relax(start, uniform)[1])

# Fine-grid state
fine = build(0.15 * nm, best_period * nm)
start = seed(fine)
P, energy, steps, residual = relax(start, fine, max_steps=6000)
assert residual < 1e5
assert energy < min(rivals) and energy < 0
assert abs(energy - coarse_energy) < 0.1 * abs(energy)


def largest_curvature(P, st):
    d = 1e-5
    ex = np.array([d, 0.0])[:, None, None]
    ez = np.array([0.0, d])[:, None, None]
    cx = (landau(P + ex, st)[1] - landau(P - ex, st)[1]) / (2*d)
    cz = (landau(P + ez, st)[1] - landau(P - ez, st)[1]) / (2*d)
    return ((cx[0] + cz[1])/2
            + np.sqrt(((cx[0] - cz[1])/2)**2 + cx[1]**2)).max()


half_curvature = max(largest_curvature(start, fine),
                     largest_curvature(P, fine)) / 2
assert shift > half_curvature

# Test: Fourier field against a sparse real-space Poisson solution


def pair(n, h):
    i = np.arange(n)
    S = sp.csr_matrix((np.ones(n), (i, (i + 1) % n)), shape=(n, n))
    return (S + sp.eye(n)) / 2, (S - sp.eye(n)) / h


mean_x, diff_x = pair(fine.nx, fine.h)
mean_z, diff_z = pair(fine.nz, fine.h)
Gx, Gz = sp.kron(mean_z, diff_x).tocsr(), sp.kron(diff_z, mean_x).tocsr()
operator = (Gx.T @ Gx + Gz.T @ Gz).tocsr()
rhs = beta_full * (Gx.T @ P[0].ravel() + Gz.T @ P[1].ravel())
potential = np.zeros(rhs.size)               # one corner of each colour fixed
potential[2:] = spsolve(operator[2:, 2:].tocsc(), rhs[2:])
field = electric_field(P, fine)
direct = -np.array([Gx @ potential, Gz @ potential]).reshape(P.shape)
assert np.abs(direct - field).max() < 1e-6 * np.abs(field).max()
cell_potential = sp.kron(mean_z, mean_x) @ potential
swing = np.ptp(cell_potential)

# Defects, their total winding and a contour integral around each vortex
w, vortex, curl = find_defects(P, fine.h)
node_in_pto = ((np.arange(fine.nz) + 1) * fine.h < d_pto)[:, None]
cores = vortex & node_in_pto
assert w.sum() == 0
assert cores.sum() >= 2 and curl[cores].min() < 0 < curl[cores].max()


def window(j, i, m):
    return (np.arange(j-m+1, j+m+1) % fine.nz,
            np.arange(i-m+1, i+m+1) % fine.nx)


for j, i in np.argwhere(cores):
    rows, cols = window(j, i, 6)
    block = P[:, rows][:, :, cols]
    path = np.concatenate([block[:, 0, :-1], block[:, :-1, -1],
                           block[:, -1, :0:-1], block[:, :0:-1, 0]], axis=1)
    dP = np.roll(path, -1, 1) - path
    t = (np.arange(400) + 0.5) / 400
    points = path[:, :, None] + dP[:, :, None] * t
    integrand = ((points[0]*dP[1][:, None] - points[1]*dP[0][:, None])
                 / (points**2).sum(0))
    contour = integrand.mean(1).sum() / (2 * np.pi)
    enclosed = w[rows[:-1]][:, cols[:-1]].sum()
    assert abs(contour - enclosed) < 0.02

# Same model and seed type without the depolarising field
free = build(0.3 * nm, best_period * nm, beta=0.0)
P_free = relax(seed(free), free, max_steps=1500)[0]


def rms_px(P, st):
    return np.sqrt((P[0][st.pto[:, 0]]**2).mean())


px_with, px_without = rms_px(coarse_P, coarse), rms_px(P_free, free)
assert px_without < 0.5 * px_with

# Neglected strain compatibility: periodic elastic solution minus local rule
# (PbTiO3 elastic and electrostrictive constants used in both layers)


def elastic_difference(P, st):
    c11, c12, c44 = stiff3[0, 0], stiff3[0, 1], 1 / s44
    u, v = P[0]**2, P[1]**2
    offset = np.where(st.pto, misfit, 0.0)
    exx, eyy = Q11*u + Q12*v - offset, Q12*(u + v) - offset
    ezz, gxz = Q11*v + Q12*u - offset, Q44*P[0]*P[1]
    sxx, syy = c11*exx + c12*(eyy + ezz), c11*eyy + c12*(exx + ezz)
    szz, sxz = c11*ezz + c12*(exx + eyy), c44*gxz
    full = 0.5 * (sxx*exx + syy*eyy + szz*ezz + sxz*gxz).mean()
    full -= 0.5 * (szz.mean()**2 / c11 + sxz.mean()**2 / c44)
    kx = np.fft.fftfreq(st.nx)[None, :] + np.zeros((st.nz, 1))
    kz = np.fft.fftfreq(st.nz)[:, None] + np.zeros((1, st.nx))
    norm = np.hypot(kx, kz)
    norm[0, 0] = 1.0
    kx, kz = kx / norm, kz / norm
    Sxx, Szz, Sxz = [fft2(s) / s.size for s in (sxx, szz, sxz)]
    tx, tz = Sxx*kx + Sxz*kz, Sxz*kx + Szz*kz
    k11, k22 = c11*kx**2 + c44*kz**2, c44*kx**2 + c11*kz**2
    k12 = (c12 + c44) * kx * kz
    det = k11 * k22 - k12**2
    det[0, 0] = 1.0
    full -= 0.5 * ((k22*abs(tx)**2 + k11*abs(tz)**2
                    - 2*k12*(tx.conj()*tz).real) / det).sum()
    local = (s11*(exx**2 + eyy**2) - 2*s12*exx*eyy) / (2 * s_dif)
    return full - local.mean()


layered = np.repeat(0.4 * rng.standard_normal((2, fine.nz, 1)), fine.nx, 2)
assert abs(elastic_difference(layered, fine)) < 1.0   # J/m3, local rule exact
elastic = elastic_difference(P, fine)

# Neglected axial polarisation: lowest curvature of F against a small Py
u, v = coarse_P[0]**2, coarse_P[1]**2
curv_pto = 2*(ax + bxy*u + bxz*v + a112*(u*u + v*v) + a123*u*v)
curv_sto = 2*(sto_a + sto_b*(u + v))
local_curvature = np.where(coarse.pto, curv_pto, curv_sto).ravel()
dx1, dz1 = pair(coarse.nx, coarse.h)[1], pair(coarse.nz, coarse.h)[1]
laplace = (sp.kron(sp.eye(coarse.nz), dx1.T @ dx1)
           + sp.kron(dz1.T @ dz1, sp.eye(coarse.nx)))
axial = eigsh((g*laplace + sp.diags(local_curvature)).tocsc(), k=1,
              sigma=-2e9, which="LM", return_eigenvectors=False)[0]

magnitude = np.sqrt((P**2).sum(0))
field_size = np.sqrt((field**2).sum(0))
in_pto = fine.pto[:, 0]
row = P[1][int(round(d_pto / fine.h / 2))]
wall_width = 2*np.abs(row).max() * fine.h / np.abs(np.roll(row, -1) - row).max()
gain = -energy * stack_height * fine.period / 2 * lattice_cell / e_charge
thermal = k_boltzmann * temperature / e_charge

print("Lowest-energy period in the scan: %.1f nm" % best_period)
print("Coarse energy, iteration and L-BFGS: %.4f, %.4f MJ/m3"
      % (coarse_energy/MJ, other_energy/MJ))
print("Uniform in-plane state energy: %.4f MJ/m3" % (rivals[0]/MJ))
print("Uniform out-of-plane state energy: %.4f MJ/m3" % (rivals[1]/MJ))
print("Fine-grid energy, h=0.15 nm: %.4f MJ/m3, steps %d" % (energy/MJ, steps))
print("Largest residual force: %.2e MV/cm" % (residual/1e8))
print("Half of largest Landau curvature: %.2f 1e9 J m/C2" % (half_curvature/1e9))
print("Largest |P| in PbTiO3, SrTiO3: %.1f, %.1f uC/cm2"
      % (100*magnitude[in_pto].max(), 100*magnitude[~in_pto].max()))
print("Mean Px, Pz over the stack: %.3f, %.3f uC/cm2"
      % (100*P[0].mean(), 100*P[1].mean()))
print("Vortices, plaquettes with w=+1, with w=-1: %d, %d, %d"
      % (vortex.sum(), (w == 1).sum(), (w == -1).sum()))
print("Sum of all windings: %d" % w.sum())
for j, i in np.argwhere(w != 0)[:10]:
    rows, cols = window(j, i, 4)
    around = 100 * magnitude[rows][:, cols].mean()
    kind = "other"
    if vortex[j, i]:
        kind = "vortex, " + ("counterclockwise" if curl[j, i] > 0 else "clockwise")
    print("Defect x=%.2f nm z=%.2f nm w=%+d %s, mean |P| nearby %.2f uC/cm2"
          % ((i+1)*fine.h/nm, (j+1)*fine.h/nm, w[j, i], kind, around))
print("rms Px in PbTiO3 with, without field: %.2f, %.2f uC/cm2"
      % (100*px_with, 100*px_without))
print("Largest field in PbTiO3, SrTiO3: %.2f, %.2f MV/cm"
      % (field_size[in_pto].max()/1e8, field_size[~in_pto].max()/1e8))
print("Potential swing: %.3f V; rough band gap: %.1f eV" % (swing, rough_gap))
print("Strain-compatibility energy change: %.3f MJ/m3" % (elastic/MJ))
print("Its size relative to the energy gain: %.2f" % abs(elastic/energy))
print("Lowest curvature against Py: %.3f 1e8 J m/C2" % (axial/1e8))
print("Wall width: %.2f nm; lattice cell: %.1f nm"
      % (wall_width/nm, lattice_cell/nm))
print("Energy gain per vortex and cell of depth: %.3f eV" % gain)
print("Thermal energy kT: %.4f eV" % thermal)
print("Relative change of a_z for 100 K: %.3f" % (100*curie_slope/abs(az)))
print("finished without a failed check")
```

Output:

```
PbTiO3 and SrTiO3 thickness: 6.0, 6.0 nm
Temperature: 300 K; misfit strain: -1.0 percent
Clamped a_x, a_z: -0.572, -2.663 1e8 J m/C2
Clamped b_xx, b_zz, b_xz: 4.223, 0.499, 4.522 1e8 J m5/C4
Sixth-order a111, a112: 2.6, 6.1 1e8 J m9/C6
SrTiO3 a, b: 2.0 1e8 J m/C2, 15.0 1e8 J m5/C4
SrTiO3 relative permittivity: 292
Gradient coefficient: 1.0e-10 J m3/C2; background permittivity: 10
Iteration shift S: 3.0 1e9 J m/C2
Slab field-energy error, h=0.30 and 0.15 nm: 5.09e-03, 1.27e-03
Winding of a pure source: 1
Period 4.8 nm: energy -10.728 MJ/m3, vortices 2, steps 67
Period 6.0 nm: energy -14.073 MJ/m3, vortices 2, steps 61
Period 7.2 nm: energy -15.714 MJ/m3, vortices 2, steps 64
Period 8.4 nm: energy -16.335 MJ/m3, vortices 2, steps 64
Period 9.6 nm: energy -16.321 MJ/m3, vortices 2, steps 67
Period 12.0 nm: energy -15.245 MJ/m3, vortices 2, steps 75
Lowest-energy period in the scan: 8.4 nm
Coarse energy, iteration and L-BFGS: -16.3348, -16.3350 MJ/m3
Uniform in-plane state energy: -0.5364 MJ/m3
Uniform out-of-plane state energy: -0.6890 MJ/m3
Fine-grid energy, h=0.15 nm: -16.1888 MJ/m3, steps 64
Largest residual force: 9.45e-04 MV/cm
Half of largest Landau curvature: 1.05 1e9 J m/C2
Largest |P| in PbTiO3, SrTiO3: 71.1, 31.8 uC/cm2
Mean Px, Pz over the stack: 0.008, 0.002 uC/cm2
Vortices, plaquettes with w=+1, with w=-1: 2, 2, 2
Sum of all windings: 0
Defect x=4.20 nm z=3.00 nm w=+1 vortex, clockwise, mean |P| nearby 34.04 uC/cm2
Defect x=8.40 nm z=3.00 nm w=+1 vortex, counterclockwise, mean |P| nearby 34.04 uC/cm2
Defect x=4.20 nm z=9.00 nm w=-1 other, mean |P| nearby 2.82 uC/cm2
Defect x=8.40 nm z=9.00 nm w=-1 other, mean |P| nearby 2.82 uC/cm2
rms Px in PbTiO3 with, without field: 18.11, 0.00 uC/cm2
Largest field in PbTiO3, SrTiO3: 2.12, 2.10 MV/cm
Potential swing: 0.516 V; rough band gap: 3.0 eV
Strain-compatibility energy change: 3.502 MJ/m3
Its size relative to the energy gain: 0.22
Lowest curvature against Py: 2.132 1e8 J m/C2
Wall width: 1.09 nm; lattice cell: 0.4 nm
Energy gain per vortex and cell of depth: 2.037 eV
Thermal energy kT: 0.0259 eV
Relative change of a_z for 100 K: 0.143
finished without a failed check
```
